# Time-stepping the free-propagator Kadanoff–Baym ansatz for electrons and optical phonons: a numerical check

```python
"""Generalized Kadanoff-Baym ansatz (GKBA) with free propagators, phonon bath.

Result under test: occupations f obey  w_j df_j/dt = sum_i (Phi_ij - Phi_ji),
Phi_ij = G_ij Re K_ij,  dK_ij/dt = i D_ij K_ij + S_ij,  K_ij(0) = 0,
D_ij = (E_i - E_j - phonon)/hbar,
S_ij = (N+1) f_i (1-f_j) - N f_j (1-f_i),
where Phi_ij is the net flow i -> j with emission of one phonon, w_j the number
of states in cell j, G_ij = 2|g_ij|^2/hbar^2 summed over the states of both cells,
and N the thermal phonon number. At weak coupling and late times the flow
approaches the golden-rule cascade. Energies in eV and times in fs, except in
the small exactly solved model, where hbar = phonon energy = 1.
"""
from functools import reduce
import numpy as np
from scipy import constants as sc
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh, expm
from scipy.optimize import brentq

HBAR = sc.hbar / sc.e * 1e15                       # eV fs
HARTREE = sc.physical_constants["Hartree energy in eV"][0]
BOHR_CM = sc.physical_constants["Bohr radius"][0] * 100
KB = sc.k / sc.e                                   # eV/K


def run_gkba(energy, weight, coupling, phonon, bath, f_start, dt, times,
             hbar=HBAR, blocking=0.0, damping=0.0):
    """Return {time: (f, net phonon gain, interaction energy)}.
    blocking = 1 keeps the Pauli factors, 0 is the dilute limit."""
    detuning = (energy[:, None] - energy[None, :] - phonon) / hbar
    turn = np.exp((1j * detuning - damping) * dt)

    def source(f):
        s = (bath + 1) * f[:, None] - bath * f[None, :]
        if blocking:
            s = s - blocking * np.outer(f, f)
        return s

    def rates(memory_real):
        flow = coupling * memory_real
        arrivals, departures = flow.sum(axis=0), flow.sum(axis=1)
        return (arrivals - departures) / weight, departures.sum()

    f = f_start.copy()
    s = source(f)
    memory = np.zeros_like(turn)
    rate, emission = np.zeros_like(f), 0.0
    emitted = 0.0
    wanted = {int(round(t / dt)): t for t in times}
    saved = {}
    for step in range(1, max(wanted) + 1):
        base = turn * (memory + 0.5 * dt * s)
        s = source(f + dt * rate)                  # predictor
        new_rate, _ = rates(base.real + 0.5 * dt * s)
        f = f + 0.5 * dt * (rate + new_rate)       # corrector
        s = source(f)
        memory = base + 0.5 * dt * s
        rate, new_emission = rates(memory.real)
        emitted += 0.5 * dt * (emission + new_emission)
        emission = new_emission
        if step in wanted:
            e_int = hbar * np.sum(coupling * memory.imag)
            saved[wanted[step]] = (f.copy(), emitted, e_int)
    return saved


# ---- Exact many-body test: two electrons, four levels, three phonon modes ----
toy_energy = np.array([0.0, 0.7, 1.9, 1.1])
toy_start = np.array([0.0, 0.0, 1.0, 1.0])
toy_time, boltzmann_factor, n_levels = 5.0, 0.04, 5
toy_bath = boltzmann_factor / (1 - boltzmann_factor)


def exact_occupations(g):
    lower = np.array([[0.0, 1.0], [0.0, 0.0]])
    sign, one = np.diag([1.0, -1.0]), np.eye(2)
    c = [reduce(np.kron, [sign] * k + [lower] + [one] * (3 - k)) for k in range(4)]
    occupation = np.array([np.diag(a.T @ a) for a in c])
    keep = np.flatnonzero(np.isclose(occupation.sum(axis=0), 2))
    occupation = occupation[:, keep]
    b_one = np.diag(np.sqrt(np.arange(1, n_levels)), 1)
    unit = np.eye(n_levels)
    b = {q: reduce(np.kron, [b_one if p == q else unit for p in (1, 2, 3)])
         for q in (1, 2, 3)}
    phonon_number = sum(np.diag(x.T @ x) for x in b.values())
    n_ph = len(phonon_number)
    h = np.kron(np.diag(toy_energy @ occupation), np.eye(n_ph))
    h += np.kron(np.eye(len(keep)), np.diag(phonon_number))
    for q in (1, 2, 3):
        density = sum(c[(k + q) % 4].T @ c[k] for k in range(4))[np.ix_(keep, keep)]
        h += g * np.kron(density, b[q] + b[4 - q].T)
    values, vectors = eigh(h)
    start = int(np.flatnonzero(np.all(np.isclose(occupation.T, toy_start), axis=1))[0])
    rows = vectors[start * n_ph:(start + 1) * n_ph]
    final = (vectors * np.exp(-1j * values * toy_time)) @ rows.T
    p = boltzmann_factor ** phonon_number
    p /= p.sum()
    probability = (np.abs(final) ** 2 @ p).reshape(len(keep), n_ph).sum(axis=1)
    return occupation @ probability


def toy_gkba(g, dt, blocking=1.0):
    coupling = 2 * g**2 * (1 - np.eye(4))
    return run_gkba(toy_energy, np.ones(4), coupling, 1.0, toy_bath, toy_start,
                    dt, [toy_time], hbar=1.0, blocking=blocking)[toy_time][0]


toy_g = (0.03, 0.015)
exact = [exact_occupations(g) for g in toy_g]
err = [np.abs(toy_gkba(g, 0.005) - x).max() for g, x in zip(toy_g, exact)]
err_open = [np.abs(toy_gkba(g, 0.005, 0.0) - x).max() for g, x in zip(toy_g, exact)]
ratio_blocked, ratio_open = err[0] / err[1], err_open[0] / err_open[1]
assert 11 < ratio_blocked < 21, ratio_blocked      # fourth order in g
assert 3.4 < ratio_open < 4.9, ratio_open          # second order without Pauli
coarse, middle, fine = (toy_gkba(0.1, d) for d in (0.1, 0.05, 0.025))
step_ratio = np.abs(coarse - middle).max() / np.abs(middle - fine).max()
assert 3.2 < step_ratio < 4.8, step_ratio          # second order in dt

# ---- Worked example: rough typical parameters of GaAs ----
mass, phonon, eps_inf, eps_static = 0.067, 0.036, 10.9, 12.9
temperature, centre, sigma = 77.0, 0.150, 0.008
density_cm3, gap, valley_L = 1e15, 1.5, 0.29
omega = phonon / HBAR
inverse_eps = 1 / eps_inf - 1 / eps_static
alpha = np.sqrt(mass / (2 * phonon / HARTREE)) * inverse_eps
bath = 1 / np.expm1(phonon / (KB * temperature))


def make_grid(h, e_max):
    energy = (np.arange(int(round(e_max / h))) + 0.5) * h
    root = np.sqrt(energy)
    gap_ij = np.abs(energy[:, None] - energy[None, :])
    np.fill_diagonal(gap_ij, 0.5 * h / np.e)       # cell average of the logarithm
    log_kernel = 2 * np.log(root[:, None] + root[None, :]) - np.log(gap_ij)
    coupling = h**2 * alpha * omega * np.sqrt(phonon) * log_kernel / (np.pi * HBAR)
    return energy, root * h, coupling


def emission_rate(e):
    x = np.maximum(e / phonon - 1, 0)
    return 2 * alpha * omega * np.sqrt(phonon / e) * np.arcsinh(np.sqrt(x))


def absorption_rate(e):
    return 2 * alpha * omega * np.sqrt(phonon / e) * np.arcsinh(np.sqrt(e / phonon))


def gaussian_start(energy, weight):
    shape = np.exp(-0.5 * ((energy - centre) / sigma) ** 2)
    norm = np.sum(weight * shape)
    return shape / norm, norm                      # one electron in total


def replica_and_valley(energy, f):
    spline = CubicSpline(energy, f)
    top = float(spline(centre - phonon))
    return top, float(spline(centre - 1.5 * phonon)) / top


h, e_max, dt = 0.002, 0.5, 0.5
energy, weight, coupling = make_grid(h, e_max)
shift = int(round(phonon / h))
site = int(centre / h)                             # cell just above the centre

# Angular average: direct momentum quadrature with a smooth final-state filter.
k_au = np.sqrt(2 * mass * energy[site] / HARTREE)
node, gl = np.polynomial.legendre.leggauss(300)
q_au = 1.5 * k_au * (node + 1)
final_energy = HARTREE * (k_au**2 + q_au[:, None]**2
                          - 2 * k_au * q_au[:, None] * node[None, :]) / (2 * mass)


def final_filter(e):
    return np.exp(-((e - 0.10) / 0.03) ** 2)


direct = (phonon / HARTREE) * inverse_eps / (2 * np.pi) * 1.5 * k_au * (
    gl @ final_filter(final_energy) @ gl) * HARTREE**2
reduced = 0.5 * HBAR**2 * np.sum(coupling[site] * final_filter(energy)) / weight[site]
kernel_error = abs(reduced / direct - 1)
assert kernel_error < 3e-3, kernel_error

# Long-time slope of the transition weight against the closed golden-rule rate.
site_detuning = (energy[site] - energy - phonon) / HBAR


def escape(t):
    line = 0.5 * t**2 * np.sinc(site_detuning * t / (2 * np.pi)) ** 2
    return np.sum(coupling[site] * line) / weight[site]


slope = (escape(400.0) - escape(200.0)) / 200.0
golden_slope = emission_rate(energy[site])
assert abs(slope / golden_slope - 1) < 0.02, (slope, golden_slope)

# Width law, measured in a weakly coupled run started in one energy cell.
single = np.zeros_like(energy)
single[site] = 1.0
width_times = [150.0, 300.0]
narrow = run_gkba(energy, weight, 0.1 * coupling, phonon, bath, single, dt, width_times)


def full_width(f, top):
    half, edges = 0.5 * f[top], []
    for direction in (-1, 1):
        j = top
        while f[j + direction] > half:
            j += direction
        part = (f[j] - half) / (f[j] - f[j + direction])
        edges.append(energy[j] + direction * h * part)
    return edges[1] - edges[0]


width_number = 4 * brentq(lambda x: np.sinc(x / np.pi) ** 2 - 0.5, 1.0, 2.0)
widths = [full_width(narrow[t][0], site - shift) for t in width_times]
width_law = [width_number * HBAR / t for t in width_times]
for measured, law in zip(widths, width_law):
    assert abs(measured / law - 1) < 0.07, (measured, law)

# Main run and golden-rule cascade.
f0, norm = gaussian_start(energy, weight)
p0 = weight * f0
times = [10.0, 20.0, 50.0, 100.0, 200.0, 400.0]
main = run_gkba(energy, weight, coupling, phonon, bath, f0, dt, times)
master = np.zeros((len(energy), len(energy)))
for i, e in enumerate(energy):
    if i >= shift:
        r = (bath + 1) * emission_rate(e)
        master[i - shift, i] += r
        master[i, i] -= r
    if i + shift < len(energy):
        r = bath * absorption_rate(e)
        master[i + shift, i] += r
        master[i, i] -= r
golden = {t: expm(master * t) @ p0 for t in times}

start_energy = p0 @ energy
forbidden = energy > centre + phonon + 3 * sigma
table = {}
for t in times:
    f, emitted, e_int = main[t]
    p = weight * f
    top, valley = replica_and_valley(energy, f)
    g_top, g_valley = replica_and_valley(energy, golden[t] / weight)
    table[t] = dict(
        top=top * norm, valley=valley, g_top=g_top * norm, g_valley=g_valley,
        high=p[forbidden].sum(), g_high=golden[t][forbidden].sum(),
        distance=np.abs(p - golden[t]).sum() / np.abs(golden[t] - p0).sum(),
        emitted=emitted, free=p @ energy + phonon * emitted - start_energy,
        e_int=e_int, e_el=p @ energy, g_el=golden[t] @ energy,
        lowest=f.min() * norm)

initial_top = replica_and_valley(energy, f0)[0] * norm
growth = (table[20.0]["top"] - initial_top) / (table[10.0]["top"] - initial_top)
g_growth = (table[20.0]["g_top"] - initial_top) / (table[10.0]["g_top"] - initial_top)
drift = max(abs(r["free"] + r["e_int"]) for r in table.values())
largest_int = max(abs(r["e_int"]) for r in table.values())
assert 3.5 < growth < 4.3, growth
assert drift < 0.05 * largest_int, (drift, largest_int)
assert table[20.0]["high"] > 10 * table[20.0]["g_high"]
assert table[20.0]["distance"] > table[100.0]["distance"] > table[400.0]["distance"]
assert table[20.0]["valley"] > 2 * table[400.0]["valley"]


def late_result(h_try, e_try, dt_try, damping=0.0):
    e, w, g = make_grid(h_try, e_try)
    start, scale = gaussian_start(e, w)
    f = run_gkba(e, w, g, phonon, bath, start, dt_try, [400.0], damping=damping)[400.0][0]
    top, valley = replica_and_valley(e, f)
    return np.array([top * scale, valley, (w * f) @ e])


reference = np.array([table[400.0][x] for x in ("top", "valley", "e_el")])
shifts = {"mesh 1.5 meV": late_result(0.0015, e_max, dt) - reference,
          "cutoff 0.75 eV": late_result(h, 0.75, dt) - reference,
          "step 0.25 fs": late_result(h, e_max, 0.25) - reference}
for name, change in shifts.items():
    assert abs(change[0]) < 0.05 * reference[0], (name, change)

# Sizes of neglected effects.
gamma = (bath + 1) * emission_rate(centre) + bath * absorption_rate(centre)
damped = late_result(h, e_max, dt, damping=gamma)
bath_300 = 1 / np.expm1(phonon / (KB * 300.0))
gamma_300 = (bath_300 + 1) * emission_rate(centre) + bath_300 * absorption_rate(centre)
fwhm = 2 * np.sqrt(2 * np.log(2)) * sigma
pulse = 4 * np.log(2) * HBAR / fwhm                # Gaussian transform limit
n_au = density_cm3 * BOHR_CM**3
peak_f = n_au * np.pi**2 / (np.sqrt(2) * mass**1.5 * norm / HARTREE**1.5)
plasmon = HARTREE * np.sqrt(4 * np.pi * n_au / (mass * eps_inf))
coulomb = HARTREE * n_au ** (1 / 3) / eps_static
q_top = np.sqrt(2 * mass / HARTREE) * (np.sqrt(centre) + np.sqrt(centre - phonon))
heating = n_au * table[400.0]["emitted"] / (q_top**3 / (6 * np.pi**2))

print(f"Exact test, g = {toy_g[0]}, {toy_g[1]} phonon energies: "
      f"errors {err[0]:.2e}, {err[1]:.2e}")
print(f"Error ratio on halving g: {ratio_blocked:.2f}; no Pauli factors: {ratio_open:.2f}")
print(f"Change ratio on halving the time step: {step_ratio:.2f}")
print(f"Angular kernel vs momentum quadrature, relative error: {kernel_error:.1e}")
print(f"Mass {mass} m_e; phonon {phonon} eV; eps_inf {eps_inf}; eps_static {eps_static}")
print(f"Temperature {temperature:.0f} K; centre {centre:.3f} eV; sigma {sigma:.3f} eV")
print(f"Mesh {h} eV; cutoff {e_max} eV; time step {dt} fs")
print(f"Polar coupling alpha: {alpha:.4f}; phonon number N: {bath:.5f}")
print(f"Phonon period: {2*np.pi/omega:.1f} fs")
print(f"Golden-rule scattering time at centre: {1/gamma:.1f} fs")
print(f"Emission rate at {energy[site]:.3f} eV, N=0: kernel slope {slope:.6f}, "
      f"closed form {golden_slope:.6f} 1/fs")
print(f"Width constant: {width_number:.3f} (width = constant*hbar/t)")
for t, measured, law in zip(width_times, widths, width_law):
    print(f"Replica width at {t:.0f} fs: run {measured:.4f}, law {law:.4f} eV")
print(f"Replica growth from 10 to 20 fs: GKBA x{growth:.2f}, golden x{g_growth:.2f}")
print("Replica height / initial peak, and valley / replica (GKBA; golden rule):")
for t in times:
    r = table[t]
    print(f"  {t:.0f} fs: height {r['top']:.4f}; {r['g_top']:.4f}, "
          f"valley {r['valley']:.3f}; {r['g_valley']:.3f}")
print(f"Fraction above {centre+phonon+3*sigma:.3f} eV (GKBA; golden), "
      "distance from cascade / cascade change:")
for t in times:
    r = table[t]
    print(f"  {t:.0f} fs: {r['high']:.5f}; {r['g_high']:.1e}, distance {r['distance']:.3f}")
print("Per electron: net phonon gain (virtual phonons included), free-energy gain, interaction energy (meV):")
for t in times:
    r = table[t]
    print(f"  {t:.0f} fs: {r['emitted']:.4f}, {1e3*r['free']:.3f}, {1e3*r['e_int']:.3f}")
print(f"Largest total-energy drift: {1e3*drift:.4f} meV")
print(f"Mean electron energy: start {start_energy:.5f} eV; at 400 fs GKBA "
      f"{reference[2]:.5f}, golden {table[400.0]['g_el']:.5f} eV")
print(f"Lowest f / initial peak at listed times: "
      f"{min(r['lowest'] for r in table.values()):.2e}")
print("Shifts at 400 fs: replica height, valley ratio, mean energy (meV):")
for name, change in shifts.items():
    print(f"  {name}: {change[0]:+.5f}, {change[1]:+.5f}, {1e3*change[2]:+.4f}")
print(f"Collision width hbar/tau: {1e3*HBAR*gamma:.2f} meV")
print(f"Damped memory at 400 fs: height {damped[0]:.4f}, valley {damped[1]:.3f}")
print(f"Initial full width: {1e3*fwhm:.1f} meV; shortest Gaussian pulse of equal photon-energy width: {pulse:.0f} fs")
print(f"Density {density_cm3:.0e} cm^-3: peak occupation {peak_f:.5f}")
print(f"Plasmon energy with eps_inf (lower with eps_static): {1e3*plasmon:.2f} meV; Coulomb energy at mean spacing: "
      f"{1e3*coulomb:.2f} meV")
print(f"Mean added phonons per active mode: {heating:.1e}")
print(f"Centre / band gap ({gap} eV, rough): {centre/gap:.3f}")
print(f"L valley (rough {valley_L} eV) above centre by {valley_L-centre:.2f} eV")
print(f"At 300 K: N = {bath_300:.3f}, scattering time {1/gamma_300:.1f} fs")
print("PASS")
```

Running it gives:

```
Exact test, g = 0.03, 0.015 phonon energies: errors 2.62e-04, 1.70e-05
Error ratio on halving g: 15.47; no Pauli factors: 3.96
Change ratio on halving the time step: 4.00
Angular kernel vs momentum quadrature, relative error: 1.3e-04
Mass 0.067 m_e; phonon 0.036 eV; eps_inf 10.9; eps_static 12.9
Temperature 77 K; centre 0.150 eV; sigma 0.008 eV
Mesh 0.002 eV; cutoff 0.5 eV; time step 0.5 fs
Polar coupling alpha: 0.0716; phonon number N: 0.00442
Phonon period: 114.9 fs
Golden-rule scattering time at centre: 192.7 fs
Emission rate at 0.151 eV, N=0: kernel slope 0.005143, closed form 0.005139 1/fs
Width constant: 5.566 (width = constant*hbar/t)
Replica width at 150 fs: run 0.0245, law 0.0244 eV
Replica width at 300 fs: run 0.0120, law 0.0122 eV
Replica growth from 10 to 20 fs: GKBA x3.92, golden x1.90
Replica height / initial peak, and valley / replica (GKBA; golden rule):
  10 fs: height 0.0029; 0.0563, valley 0.872; 0.084
  20 fs: height 0.0114; 0.1068, valley 0.867; 0.087
  50 fs: height 0.0646; 0.2283, valley 0.778; 0.094
  100 fs: height 0.2044; 0.3520, valley 0.555; 0.106
  200 fs: height 0.3957; 0.4188, valley 0.347; 0.129
  400 fs: height 0.3462; 0.2977, valley 0.215; 0.177
Fraction above 0.210 eV (GKBA; golden), distance from cascade / cascade change:
  10 fs: 0.00849; 3.5e-07, distance 0.874
  20 fs: 0.00809; 7.2e-07, distance 0.760
  50 fs: 0.00617; 1.9e-06, distance 0.492
  100 fs: 0.00468; 3.7e-06, distance 0.304
  200 fs: 0.00260; 6.5e-06, distance 0.163
  400 fs: 0.00083; 7.7e-06, distance 0.152
Per electron: net phonon gain (virtual phonons included), free-energy gain, interaction energy (meV):
  10 fs: 0.0306, 1.764, -1.766
  20 fs: 0.0848, 2.377, -2.380
  50 fs: 0.2611, 3.409, -3.412
  100 fs: 0.5088, 3.109, -3.111
  200 fs: 1.0174, 3.639, -3.640
  400 fs: 1.9517, 4.472, -4.473
Largest total-energy drift: 0.0027 meV
Mean electron energy: start 0.15021 eV; at 400 fs GKBA 0.08443, golden 0.08194 eV
Lowest f / initial peak at listed times: -6.29e-06
Shifts at 400 fs: replica height, valley ratio, mean energy (meV):
  mesh 1.5 meV: +0.00001, -0.00001, +0.0012
  cutoff 0.75 eV: -0.00003, +0.00006, +0.1714
  step 0.25 fs: -0.00001, +0.00000, +0.0019
Collision width hbar/tau: 3.42 meV
Damped memory at 400 fs: height 0.2802, valley 0.517
Initial full width: 18.8 meV; shortest Gaussian pulse of equal photon-energy width: 97 fs
Density 1e+15 cm^-3: peak occupation 0.00109
Plasmon energy with eps_inf (lower with eps_static): 1.37 meV; Coulomb energy at mean spacing: 1.12 meV
Mean added phonons per active mode: 1.3e-04
Centre / band gap (1.5 eV, rough): 0.100
L valley (rough 0.29 eV) above centre by 0.14 eV
At 300 K: N = 0.331, scattering time 115.0 fs
PASS
```
